\section*{Multiplicative off-diagonal disorder in the coherent potential approximation}

\subsection*{1. Premises and conventions}

One orbital per site; spin is not counted. Site $i$ carries species $\alpha$ with probability $c_\alpha$, independently of all other sites, and $\sum_\alpha c_\alpha=1$. The number of species is finite. The Hamiltonian is
\begin{equation}
H_{ij}=\varepsilon_i\delta_{ij}+a_i h_{ij}a_j ,\qquad h_{ii}=0 ,
\label{eq:H}
\end{equation}
where $\varepsilon_i$ (real) and $a_i>0$ depend on the species at $i$ alone. The matrix $h$ is real, symmetric, bounded, translation-invariant and not random.

For a given pair of sites the hopping takes the values $h^{AA}=a_A^2h_{ij}$, $h^{BB}=a_B^2h_{ij}$ and $h^{AB}=a_Aa_Bh_{ij}$, so that
\begin{equation}
(h^{AB})^2=h^{AA}h^{BB}.
\label{eq:geo}
\end{equation}

The resolvent is $G(z)=(z-H)^{-1}$ with $\operatorname{Im}z>0$. Densities of states follow from $-\frac1\pi\operatorname{Im}G_{ii}$ as $z\to E+i0$.

\subsection*{2. Removing the disorder from the hopping}

Let $a$ be the diagonal matrix of the $a_i$, and define the locators
\begin{equation}
L_i(z)=\frac{z-\varepsilon_i}{a_i^2}.
\label{eq:L}
\end{equation}
With $L$ the diagonal matrix of the $L_i$, equation \eqref{eq:H} gives $z-H=a\,(L-h)\,a$. Both $z-H$ and $a$ are invertible, hence so is $L-h$, and
\begin{equation}
G=a^{-1}F\,a^{-1},\qquad F=(L-h)^{-1},\qquad G_{ii}=\frac{F_{ii}}{a_i^2}.
\label{eq:GF}
\end{equation}
In $F$ the randomness sits in the diagonal matrix $L$. The problem for $F$ is one of diagonal disorder.

\subsection*{3. Coherent medium for $F$}

Replace every $L_i$ by one complex number $\mathcal L(z)$ with $\operatorname{Im}\mathcal L>0$. The medium has $\bar F=(\mathcal L-h)^{-1}$. If $D_0(x)$ is the local density of states of $h$, its diagonal element is
\begin{equation}
g=\bar F_{ii}=\int\frac{D_0(x)\,dx}{\mathcal L-x},\qquad \operatorname{Im}g<0 .
\label{eq:g}
\end{equation}

Now restore the true locator on one site $i$. The inverse of $\bar F$ changes by $v=L_i-\mathcal L$ in its element $ii$, so $F=\bar F-\bar F\,|i\rangle v\langle i|\,F$. The diagonal element obeys $F_{ii}=g-g\,v\,F_{ii}$, and therefore
\begin{equation}
F_{ii}=\frac{g}{1+(L_i-\mathcal L)g}=\frac{1}{L_i-\Delta},\qquad \Delta=\mathcal L-\frac1g .
\label{eq:imp}
\end{equation}

The coherent potential approximation (CPA) fixes $\mathcal L$ by requiring that the average over the species at $i$ return the medium:
\begin{equation}
g=\sum_\alpha\frac{c_\alpha}{L_\alpha-\Delta}.
\label{eq:cpa}
\end{equation}

\subsection*{4. Density of states}

By \eqref{eq:GF}, a site occupied by $\alpha$ has
\begin{equation}
G_\alpha=\frac{a_\alpha^{-2}}{L_\alpha-\Delta}=\frac{1}{z-\varepsilon_\alpha-a_\alpha^2\Delta}.
\label{eq:Ga}
\end{equation}
The species density is $\rho_\alpha=-\frac1\pi\operatorname{Im}G_\alpha$, and the average density per site is
\begin{equation}
\rho(E)=-\frac1\pi\operatorname{Im}\sum_\alpha c_\alpha\frac{a_\alpha^{-2}}{L_\alpha-\Delta}.
\label{eq:rho}
\end{equation}
The factor $a_\alpha^{-2}$ must stay inside the average: equations \eqref{eq:cpa} and \eqref{eq:Ga} give $-\frac1\pi\operatorname{Im}g=\sum_\alpha c_\alpha a_\alpha^2\rho_\alpha$, which is a differently weighted sum. For $a_\alpha=1$ the two sums coincide, and $\mathcal L=z-\Sigma$ defines the self-energy $\Sigma$ of the CPA with diagonal disorder.

\subsection*{5. Semicircular band}

Take as a model
\begin{equation}
D_0(x)=\frac{2}{\pi w^2}\sqrt{w^2-x^2},\qquad |x|\le w .
\label{eq:semi}
\end{equation}
A crystal of pure $\alpha$ has $H=\varepsilon_\alpha+a_\alpha^2h$. Its band is a semicircle of half-width $W_\alpha=a_\alpha^2w$ with density $2/(\pi W_\alpha)$ at the centre.

To evaluate \eqref{eq:g}, write $\mathcal L=\frac w2(p+p^{-1})$. The two roots $p$ have product 1, and $|p|=1$ would make $\mathcal L$ real, so one root has $|p|<1$; take it. With $x=w\cos\theta$,
\begin{equation}
g=\frac{4p}{\pi w}\int_0^\pi\frac{\sin^2\theta\,d\theta}{1-2p\cos\theta+p^2}=\frac{2p}{w},
\label{eq:int}
\end{equation}
because $\sin\theta/(1-2p\cos\theta+p^2)=\sum_{n\ge1}p^{n-1}\sin n\theta$, and the integral with $\sin\theta$ keeps the term $n=1$, which gives $\pi/2$. Substituting $p=wg/2$ into $\mathcal L$ yields $\mathcal L=w^2g/4+1/g$, so
\begin{equation}
\Delta=\frac{w^2g}{4},\qquad g=\Phi(g,z)\equiv\sum_\alpha\frac{c_\alpha}{L_\alpha(z)-w^2g/4}.
\label{eq:fix}
\end{equation}

\paragraph{Choice of root.} Let $\operatorname{Im}z>0$ and let $g$ solve \eqref{eq:fix} with $\operatorname{Im}g<0$. The imaginary part of \eqref{eq:fix} reads
\begin{equation}
|\operatorname{Im}g|\,(1-Q)=\sum_\alpha\frac{c_\alpha\operatorname{Im}L_\alpha}{|L_\alpha-\Delta|^2}>0,\qquad Q=\frac{w^2}{4}\sum_\alpha\frac{c_\alpha}{|L_\alpha-\Delta|^2},
\label{eq:Q}
\end{equation}
so $Q<1$. Suppose $g'$ is a second such solution, with $\Delta'$ and $Q'$. Subtraction gives
\begin{equation}
g-g'=(g-g')\,\frac{w^2}{4}\sum_\alpha\frac{c_\alpha}{(L_\alpha-\Delta)(L_\alpha-\Delta')} .
\label{eq:diff}
\end{equation}
By the Cauchy--Schwarz inequality the factor multiplying $g-g'$ on the right has modulus at most $\sqrt{QQ'}<1$. Hence $g=g'$: there is at most one solution in the lower half-plane.

Such a solution is admissible. The Cauchy--Schwarz inequality also gives $|g|^2\le 4Q/w^2<4/w^2$. Then $|p|<1$, so \eqref{eq:int} returns $g$, and $\operatorname{Im}\mathcal L=|\operatorname{Im}g|\,(|g|^{-2}-w^2/4)>0$.

\subsection*{6. Closed result for an equiatomic binary alloy}

Let $c_A=c_B=\frac12$, $\delta=\varepsilon_B-\varepsilon_A$, and
\begin{equation}
u=\frac{2\delta}{W_A+W_B},\qquad E_*=\frac{W_B\varepsilon_A+W_A\varepsilon_B}{W_A+W_B}.
\label{eq:Es}
\end{equation}
At $z=E_*$ the locators are opposite: $L_A=wu/2$ and $L_B=-wu/2$. Equation \eqref{eq:fix} becomes
\begin{equation}
\frac{4\Delta}{w^2}=\frac{\Delta}{w^2u^2/4-\Delta^2},
\label{eq:eq}
\end{equation}
with solutions $\Delta=0$ (for $u\ne0$) and $\Delta^2=-\frac{w^2}{4}(1-u^2)$.

\paragraph{Case $|u|<1$.} Take
\begin{equation}
\Delta=-\frac{iw}{2}\sqrt{1-u^2},
\label{eq:D}
\end{equation}
for which $\operatorname{Im}g<0$. Here $|L_\alpha-\Delta|=w/2$, so $\Phi$ is analytic nearby, and $\partial\Phi/\partial g=2u^2-1\neq1$. The implicit function theorem continues this root to an analytic $g(z)$ around $E_*$, still with $\operatorname{Im}g<0$. For $\operatorname{Im}z>0$ it is the unique solution of Section 5, so \eqref{eq:D} is the limit required. Since
\begin{equation}
\frac{1}{L_{A,B}-\Delta}=\frac2w\left(\pm u-i\sqrt{1-u^2}\right),
\label{eq:inv}
\end{equation}
with the upper sign for $A$, equation \eqref{eq:Ga} gives
\begin{equation}
\rho_\alpha(E_*)=\frac{2}{\pi W_\alpha}\sqrt{1-u^2},\qquad \rho(E_*)=\frac{\sqrt{1-u^2}}{\pi}\left(\frac1{W_A}+\frac1{W_B}\right).
\label{eq:final}
\end{equation}
Each species has its pure band-centre density times one common factor.

\paragraph{Case $|u|>1$.} At the root $g=0$ one finds $\partial\Phi/\partial g=1/u^2<1$ and $\partial\Phi/\partial z<0$. The continued root thus has $dg/dz<0$ at $E_*$, and $\operatorname{Im}g<0$ just above the real axis. It is the CPA solution. Both $L_\alpha-\Delta$ are then real and non-zero at $E_*$, and $\rho(E_*)=0$.

\subsection*{7. Illustration: a Cu--Pd model with unequal d bandwidths}

Let $A$ = Cu and $B$ = Pd in an equiatomic alloy, with one orbital per site standing for the d states. The assumed half-widths are $W_{\mathrm{Cu}}=$ 1.5 eV and $W_{\mathrm{Pd}}=$ 2.5 eV, and the assumed level separation is $\delta=$ 1.0 eV. Energies are counted from $\varepsilon_{\mathrm{Cu}}=0$. By \eqref{eq:geo}, Cu--Pd hopping corresponds to the half-width $\sqrt{W_{\mathrm{Cu}}W_{\mathrm{Pd}}}=$ 1.94 eV.

Equation \eqref{eq:Es} gives $u=$ 0.500 and $E_*=$ 0.375 eV. As $|u|<1$, the first case applies, with the common factor $\sqrt{1-u^2}=$ 0.866. Equation \eqref{eq:final} then gives, per orbital and spin:

\begin{center}
\begin{tabular}{lcc}
 & pure band centre (eV$^{-1}$) & alloy at $E_*$ (eV$^{-1}$)\\
Cu & 0.424 & 0.368\\
Pd & 0.255 & 0.221
\end{tabular}
\end{center}

The average density of the model alloy is
\begin{equation}
\rho(E_*)=\tfrac12\left(\rho_{\mathrm{Cu}}+\rho_{\mathrm{Pd}}\right)=0.294\ \mathrm{eV}^{-1}.
\end{equation}
At this energy a Cu site carries 1.67 times the density of a Pd site, which is the inverse ratio of the assumed bandwidths.